# How long must a melt run to forget its starting structure?: verification in Python

```python
"""
Result under test: a melt with diffusivity D reaches the root-mean-square
displacement R after t = R^2/(6 D); D = 2e-5 cm^2/s and R = 3 angstrom
give about 7.5 ps. This is a minimum check, not proof, of memory loss.

Symbols: D diffusivity, R target rms displacement, t time, T temperature,
m mean atomic mass, tau = m D/(kB T) velocity memory time, k wavenumber,
L edge of the periodic cubic cell, eta viscosity, xi cubic lattice constant.
Working units are angstrom and ps; SI is used for thermal quantities.
The Ge2Sb2Te5 melt parameters are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import erf, erfc

rng = np.random.default_rng(12345)

# ---------------------------------------------------------------- inputs
D_cm2_s = 2.0e-5
R = 3.0
T = 1000.0
n_atoms = 216
number_density = 0.031        # atoms per cubic angstrom, rough
viscosity = 2.0e-3            # Pa s, rough
cage_frequency = 2.0e12       # Hz, rough
activation_eV = 0.3           # rough
T_cool = 900.0
k_peak = 2.0                  # 1/angstrom, rough main diffraction peak
time_step_fs = 2.0
mass_u = (2 * 72.63 + 2 * 121.76 + 5 * 127.60) / 9

# ------------------------------------------------------- main estimate
D_SI = D_cm2_s * const.centi**2
D = D_SI / const.angstrom**2 * const.pico
t_main = R**2 / (6 * D)
kBT = const.k * T
mass = mass_u * const.atomic_mass
L = (n_atoms / number_density) ** (1 / 3)
k_box = 2 * np.pi / L


def fraction_within(a, t):
    x = a / np.sqrt(4 * D * t)
    return erf(x) - 2 * x / np.sqrt(np.pi) * np.exp(-x * x)


def memory(k, t):
    return np.exp(-k * k * D * t)


# Fick's law on spherical shells, all atoms starting in the central shell
dr, n_shell = 0.05, 300
faces = dr * np.arange(n_shell + 1)
r_mid = 0.5 * (faces[1:] + faces[:-1])
volume = 4 * np.pi / 3 * np.diff(faces**3)
conductance = D * 4 * np.pi * faces[1:-1] ** 2 / dr
rate = np.zeros((n_shell, n_shell))
i = np.arange(n_shell - 1)
rate[i, i] -= conductance / volume[i]
rate[i + 1, i] += conductance / volume[i]
rate[i, i + 1] += conductance / volume[i + 1]
rate[i + 1, i + 1] -= conductance / volume[i + 1]
population = expm(rate * t_main)[:, 0]
rms_fick = np.sqrt(population @ r_mid**2 - r_mid[0] ** 2)
assert abs(population.sum() - 1) < 1e-8
assert abs(rms_fick - R) < 1e-3
for a in (R / 2, R):
    inside = population[faces[1:] < a + 1e-9].sum()
    assert abs(inside - fraction_within(a, t_main)) < 3e-3
for k in (k_box, 1.0):
    F_shell = population @ (np.sin(k * r_mid) / (k * r_mid))
    assert abs(F_shell - memory(k, t_main)) < 3e-3

# ------------------------------------------------ inertia and sampling noise
def langevin_msd(t, diffusivity, tau):
    return 6 * diffusivity * (t - tau * (1 - np.exp(-t / tau)))


# Reduced units kB T/m = 1 and friction rate = 1, hence D = 1 and tau = 1
n_groups = 200
walkers = n_groups * n_atoms
dt = 0.05
decay = np.exp(-dt)
velocity = rng.standard_normal((walkers, 3))
position = np.zeros((walkers, 3))
for step in range(1, 161):
    new_velocity = (decay * velocity + np.sqrt(1 - decay**2)
                    * rng.standard_normal((walkers, 3)))
    position += 0.5 * dt * (velocity + new_velocity)
    velocity = new_velocity
    if step in (20, 160):
        simulated = np.mean(np.sum(position**2, axis=1))
        expected = langevin_msd(step * dt, 1.0, 1.0)
        # sampling error is about 0.4 percent
        assert abs(simulated / expected - 1) < 0.02
group_msd = np.sum(position**2, axis=1).reshape(n_groups, n_atoms).mean(axis=1)
noise = np.sqrt(2 / (3 * n_atoms))
noise_simulated = group_msd.std(ddof=1) / group_msd.mean()
# a spread from 200 groups is itself uncertain by about 5 percent
assert abs(noise_simulated / noise - 1) < 0.20

tau = mass * D_SI / kBT / const.pico
t_inertia = brentq(lambda t: langevin_msd(t, D, tau) - R**2, 0.1, 100)
assert abs(t_inertia - t_main - tau) < 1e-6

# ------------------------------------------------------- cage vibration
def cage_msd(thermal_energy, m, omega):
    return 6 * thermal_energy / (m * omega**2)


omega_test = 2.0
start = rng.standard_normal((200000, 3)) / omega_test
speed = rng.standard_normal((200000, 3))
phase = rng.uniform(0, 2 * np.pi, (200000, 1))
later = start * np.cos(phase) + speed / omega_test * np.sin(phase)
cage_simulated = np.mean(np.sum((later - start) ** 2, axis=1))
assert abs(cage_simulated / cage_msd(1, 1, omega_test) - 1) < 0.02
cage = cage_msd(kBT, mass, 2 * np.pi * cage_frequency) / const.angstrom**2
t_cage = (R**2 - cage) / (6 * D)

# ------------------------------------------------------- jump-like motion
def jump_memory(k, length, mean_jumps):
    return np.exp(-mean_jumps * (1 - np.sin(k * length) / (k * length)))


jump_results = {}
for length in (1.0, 3.0):
    mean_jumps = R**2 / length**2
    jumps = rng.poisson(mean_jumps, 200000)
    place = np.zeros((200000, 3))
    for j in range(jumps.max()):
        direction = rng.standard_normal((200000, 3))
        direction /= np.linalg.norm(direction, axis=1)[:, None]
        place += length * direction * (jumps > j)[:, None]
    msd_jump = np.mean(np.sum(place**2, axis=1))
    F_jump = np.mean(np.cos(k_peak * place))
    unmoved = np.mean(np.linalg.norm(place, axis=1) < 1e-12)
    assert abs(msd_jump / R**2 - 1) < 0.02
    assert abs(F_jump - jump_memory(k_peak, length, mean_jumps)) < 0.006
    assert abs(unmoved - np.exp(-mean_jumps)) < 0.006
    jump_results[length] = (mean_jumps, np.exp(-mean_jumps),
                            jump_memory(k_peak, length, mean_jumps))

# ------------------------------------------------------- periodic-cell effect
# Lattice constant by an Ewald sum dominated by real space, unit cell edge
def integer_vectors(limit):
    line = np.arange(-limit, limit + 1)
    grid = np.stack(np.meshgrid(line, line, line, indexing="ij"), -1)
    grid = grid.reshape(-1, 3)
    return grid[np.any(grid != 0, axis=1)].astype(float)


alpha = 1.0
distance = np.linalg.norm(integer_vectors(8), axis=1)
k2 = (2 * np.pi * distance) ** 2
xi = (2 * alpha / np.sqrt(np.pi) + np.pi / alpha**2
      - np.sum(erfc(alpha * distance) / distance)
      - np.sum(4 * np.pi / k2 * np.exp(-k2 / (4 * alpha**2))))

# Stokes flow at a smeared unit force: periodic cell minus free space
k_vectors = 2 * np.pi * integer_vectors(20)
k2 = np.sum(k_vectors**2, axis=1)


def flow_difference(width):
    periodic = np.sum((1 - k_vectors[:, 0] ** 2 / k2) / k2
                      * np.exp(-width * k2))
    radial = quad(lambda q: np.exp(-width * q * q), 0, 200, limit=200)[0]
    angular = quad(lambda c: 2 * np.pi * (1 - c * c), -1, 1)[0]
    return periodic - angular * radial / (2 * np.pi) ** 3


smear = 1 / 256
point_force = 2 * flow_difference(smear / 2) - flow_difference(smear)
assert abs(point_force + xi / (6 * np.pi)) < 1e-5

D_shift = xi * kBT / (6 * np.pi * viscosity * L * const.angstrom)
D_cell = (D_SI - D_shift) / const.angstrom**2 * const.pico
assert D_cell > 0
t_cell = R**2 / (6 * D_cell)

# ------------------------------------------------------- cooler melt
cool_factor = np.exp(-activation_eV * const.e / const.k
                     * (1 / T_cool - 1 / T))
t_cool = t_main / cool_factor

# ---------------------------------------------------------------- output
print(f"Diffusivity D = {D_cm2_s:.1e} cm^2/s")
print(f"Diffusivity D = {D:.3f} angstrom^2/ps")
print(f"Target rms displacement R = {R:.1f} angstrom")
print(f"Estimated time R^2/(6D) = {t_main:.2f} ps")
print(f"Rms displacement from Fick's law at that time = {rms_fick:.4f} angstrom")
print(f"Time step = {time_step_fs:.1f} fs")
print(f"Number of time steps = {t_main * 1000 / time_step_fs:.0f}")
print(f"Temperature = {T:.0f} K")
print(f"Mean atomic mass of Ge2Sb2Te5 = {mass_u:.1f} u")
print(f"Atoms in cell = {n_atoms}")
print(f"Number density (rough) = {number_density:.3f} per angstrom^3")
print(f"Cell edge L = {L:.2f} angstrom")
print(f"Fraction of atoms within R/2 = {fraction_within(R / 2, t_main):.3f}")
print(f"Fraction of atoms within R = {fraction_within(R, t_main):.3f}")
print(f"Peak wavenumber (rough) = {k_peak:.1f} per angstrom")
print(f"Memory left at peak wavenumber = {memory(k_peak, t_main):.5f}")
print(f"Box wavenumber 2 pi/L = {k_box:.4f} per angstrom")
print(f"Memory left at box wavenumber = {memory(k_box, t_main):.3f}")
print(f"1/e memory time at box wavenumber = {1 / (k_box**2 * D):.1f} ps")
for length, (mean_jumps, still, left) in jump_results.items():
    print(f"Jump length {length:.0f} angstrom: mean jumps = {mean_jumps:.1f}")
    print(f"  fraction of atoms never moved = {still:.5f}")
    print(f"  memory left at peak wavenumber = {left:.4f}")
print(f"Velocity memory time tau = {tau:.4f} ps")
print(f"Crossing time with inertia = {t_inertia:.3f} ps")
print(f"Cage frequency (rough) = {cage_frequency / 1e12:.1f} THz")
print(f"Cage part of mean-square displacement = {cage:.3f} angstrom^2")
print(f"Early crossing time with cage part = {t_cage:.2f} ps")
print(f"Viscosity (rough) = {viscosity * 1000:.1f} mPa s")
print(f"Cubic lattice constant xi = {xi:.5f}")
print(f"Cell-size reduction of D = {D_shift * 1e4:.2e} cm^2/s")
print(f"Relative reduction of D = {100 * D_shift / D_SI:.1f} percent")
print(f"Time if D is the large-system value = {t_cell:.1f} ps")
print(f"Relative noise of one displacement average = {100 * noise:.1f} percent")
print(f"Activation energy (rough) = {activation_eV:.2f} eV")
print(f"D at {T_cool:.0f} K relative to {T:.0f} K = {cool_factor:.3f}")
print(f"Time at {T_cool:.0f} K = {t_cool:.1f} ps")
print("every check passed")
```

Output:

```
Diffusivity D = 2.0e-05 cm^2/s
Diffusivity D = 0.200 angstrom^2/ps
Target rms displacement R = 3.0 angstrom
Estimated time R^2/(6D) = 7.50 ps
Rms displacement from Fick's law at that time = 3.0000 angstrom
Time step = 2.0 fs
Number of time steps = 3750
Temperature = 1000 K
Mean atomic mass of Ge2Sb2Te5 = 114.1 u
Atoms in cell = 216
Number density (rough) = 0.031 per angstrom^3
Cell edge L = 19.10 angstrom
Fraction of atoms within R/2 = 0.139
Fraction of atoms within R = 0.608
Peak wavenumber (rough) = 2.0 per angstrom
Memory left at peak wavenumber = 0.00248
Box wavenumber 2 pi/L = 0.3290 per angstrom
Memory left at box wavenumber = 0.850
1/e memory time at box wavenumber = 46.2 ps
Jump length 1 angstrom: mean jumps = 9.0
  fraction of atoms never moved = 0.00012
  memory left at peak wavenumber = 0.0074
Jump length 3 angstrom: mean jumps = 1.0
  fraction of atoms never moved = 0.36788
  memory left at peak wavenumber = 0.3511
Velocity memory time tau = 0.0274 ps
Crossing time with inertia = 7.527 ps
Cage frequency (rough) = 2.0 THz
Cage part of mean-square displacement = 0.277 angstrom^2
Early crossing time with cage part = 7.27 ps
Viscosity (rough) = 2.0 mPa s
Cubic lattice constant xi = 2.83730
Cell-size reduction of D = 5.44e-06 cm^2/s
Relative reduction of D = 27.2 percent
Time if D is the large-system value = 10.3 ps
Relative noise of one displacement average = 5.6 percent
Activation energy (rough) = 0.30 eV
D at 900 K relative to 1000 K = 0.679
Time at 900 K = 11.0 ps
every check passed
```
